# Charging time to breakdown of alumina on a sputtering target: a numerical check

```python
# Result under test: an insulating layer on a sputtering target, charged by a
# constant net current density J, reaches its breakdown field E_b after
#     t_b = eps0 * k * E_b / J,   independent of the layer thickness d.
# k: relative permittivity; V0: voltage between plasma and metal target;
# rho: layer resistivity; n: exponent of the discharge current-voltage law.
# The program also sizes effects that the simple result neglects.
# All internal quantities are in SI units; barriers are in eV.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

eps0, e, hbar, m0 = const.epsilon_0, const.e, const.hbar, const.m_e

# Given data
J = 10e-3 / 1e-4
k = 9.0
E_b = 500e6
# Rough typical values for the example
V0 = 400.0
ion_mass = 39.95 * const.atomic_mass
thicknesses = [10e-9, 50e-9, 400e-9]
rho = 1e10
n = 8.0
mass_ratio = 0.3
barriers = [2.8, 2.0]
secondary_yield = 0.2
on_fraction = 0.8
flaw_factor = 2.0
density = 3200.0
molar_mass = 0.10196
sputter_yield = 1.0

eps = eps0 * k
t_b = eps * E_b / J

# Collisionless sheath: energy conservation and Poisson's equation by quadrature
def sheath_field(potential):
    # The substitution potential = q**2 removes the endpoint singularity.
    integral = quad(lambda q: 2 / np.sqrt(2 * e / ion_mass),
                    0, np.sqrt(potential))[0]
    return np.sqrt(2 * J * integral / eps0)

sheath_numeric = quad(lambda q: 4 * q**3 / sheath_field(q**4),
                      0, V0**0.25)[0]
sheath = np.sqrt(4 * eps0 / (9 * J) * np.sqrt(2 * e / ion_mass)) * V0**0.75
E_sheath = 4 * V0 / (3 * sheath)
assert abs(sheath_numeric / sheath - 1) < 1e-6
assert abs(sheath_field(V0) / E_sheath - 1) < 1e-6
sheath_share = eps0 * E_sheath / (eps * E_b)

# Poisson equation for metal | oxide | gap | plasma, with surface charge
def oxide_field(surface_charge, d):
    n_oxide, n_gap = 20, 100
    h = np.r_[np.full(n_oxide, d / n_oxide), np.full(n_gap, sheath / n_gap)]
    permittivity = np.r_[np.full(n_oxide, eps), np.full(n_gap, eps0)]
    c = permittivity / h
    matrix = (np.diag(c[:-1] + c[1:]) - np.diag(c[1:-1], 1)
              - np.diag(c[1:-1], -1))
    source = np.zeros(n_oxide + n_gap - 1)
    source[n_oxide - 1] = surface_charge
    source[-1] += c[-1] * V0
    potential = np.linalg.solve(matrix, source)
    return potential[0] / h[0]

poisson_times = [brentq(lambda t: oxide_field(J * t, d) - E_b, 0, 1e-2)
                 for d in thicknesses]
# The tolerance covers the sheath field, which the simple formula drops.
for time in poisson_times:
    assert abs(time / t_b - 1) < 2e-4

# Charging equation in scaled form: y = E/E_b, time in units of t_b
def scaled_time(rate):
    reached = lambda t, y: y[0] - 1
    reached.terminal = True
    run = solve_ivp(lambda t, y: [rate(y[0])], (0, 100), [0.0],
                    events=reached, rtol=1e-9, atol=1e-11)
    assert run.success
    return run.t_events[0][0] if len(run.t_events[0]) else np.inf

# Ohmic leakage
def ohmic_time(resistivity):
    return -resistivity * eps * np.log1p(-E_b / (resistivity * J))

rho_min = E_b / J
for resistivity in (rho, 2 * rho_min):
    numeric = t_b * scaled_time(lambda y: 1 - y * E_b / (resistivity * J))
    assert abs(numeric / ohmic_time(resistivity) - 1) < 1e-6
assert np.isinf(scaled_time(lambda y: 1 - y / 0.8))

# Tunnelling from the metal through a triangular barrier at zero temperature
def tunnel_current(field, barrier):
    phi = barrier * e
    exponent = (4 * np.sqrt(2 * mass_ratio * m0) * phi**1.5
                / (3 * hbar * e * field))
    return (e**3 * field**2 / (16 * np.pi**2 * hbar * phi * mass_ratio)
            * np.exp(-exponent))

def tunnel_current_numeric(field, barrier):
    def transmission(depth):
        height = barrier + depth
        kappa = lambda z: np.sqrt(2 * mass_ratio * m0 * e * height
                                  * (1 - z)) / hbar
        action = quad(kappa, 0, 1, epsabs=0, epsrel=1e-8)[0]
        return np.exp(-2 * action * height / field)
    supply = quad(lambda w: w * transmission(w), 0, 1.5,
                  epsabs=0, epsrel=1e-6)[0]
    return e * m0 * e**2 * supply / (2 * np.pi**2 * hbar**3)

tunnel_rows = []
for barrier in barriers:
    current = tunnel_current(E_b, barrier)
    # The closed form linearises the exponent near the Fermi level.
    assert abs(tunnel_current_numeric(E_b, barrier) / current - 1) < 0.10
    stall = brentq(lambda f: tunnel_current(f, barrier) - J, 1e8, 3e9)
    ratio = scaled_time(
        lambda y: 1 - tunnel_current(max(y, 1e-2) * E_b, barrier) / J)
    assert np.isfinite(ratio) == (stall > E_b)
    tunnel_rows.append((barrier, current, stall, ratio))

# Fully covered target on a constant-voltage supply
supply_ratios = []
for d in thicknesses:
    u = E_b * d / V0
    ratio = ((1 - u)**(1 - n) - 1) / ((n - 1) * u)
    numeric = scaled_time(lambda y: (1 - u * y)**n)
    assert abs(numeric / ratio - 1) < 1e-6
    supply_ratios.append(ratio)

# Material removed while the layer charges
ions_per_area = eps * E_b / e
atom_density = 5 * density * const.N_A / molar_mass
removed = sputter_yield * ions_per_area / atom_density
assert removed < 1e-3 * min(thicknesses)

print("INPUTS")
print(f"current density: {J / 10:.1f} mA/cm2")
print(f"relative permittivity: {k:.1f}")
print(f"breakdown field: {E_b / 1e6:.0f} MV/m")
print(f"plasma-to-target voltage (rough): {V0:.0f} V")
print("MAIN RESULT")
print(f"charge density at breakdown: {eps * E_b * 100:.3f} uC/cm2")
print(f"charging time t_b: {t_b * 1e6:.1f} us = {t_b * 1e3:.3f} ms")
print("THICKNESS TEST (time from Poisson solution)")
for d, time in zip(thicknesses, poisson_times):
    print(f"d = {d * 1e9:.0f} nm: C/A = {eps / d * 100:.4f} uF/cm2, "
          f"V_b = {E_b * d:.1f} V, t = {time * 1e6:.2f} us")
print(f"upper thickness limit V0/E_b: {V0 / E_b * 1e9:.0f} nm")
print(f"on-time fraction: {on_fraction:.2f}")
print(f"lowest pulse frequency: {on_fraction / t_b / 1e3:.2f} kHz")
print("NEGLECTED EFFECTS (rough parameters)")
print(f"argon ion mass: {ion_mass / const.atomic_mass:.2f} u")
print(f"sheath thickness: {sheath * 1e3:.3f} mm")
print(f"sheath field at target: {E_sheath / 1e6:.3f} MV/m")
print(f"sheath share of breakdown displacement: {sheath_share:.2e}")
print(f"resistivity: {rho:.1e} ohm m")
print(f"ohmic leakage lengthens t_b by: {ohmic_time(rho) / t_b - 1:.2e}")
print(f"lowest resistivity for breakdown: {rho_min:.1e} ohm m")
print(f"tunnelling mass: {mass_ratio:.2f} electron masses")
for barrier, current, stall, ratio in tunnel_rows:
    print(f"barrier {barrier:.1f} eV: leakage at E_b = "
          f"{current / 10:.2e} mA/cm2")
    print(f"  field where leakage equals J: {stall / 1e6:.0f} MV/m")
    print(f"  breakdown field reached: {bool(np.isfinite(ratio))}")
print(f"secondary electrons per ion: {secondary_yield:.2f}")
print(f"t_b if J were ions only: {t_b / (1 + secondary_yield) * 1e6:.1f} us")
print(f"local field factor at flaw: {flaw_factor:.1f}")
print(f"t_b at flaw: {t_b / flaw_factor * 1e6:.1f} us")
print(f"charges per area at breakdown: {ions_per_area / 1e18:.3f} per nm2")
print(f"oxide density: {density / 1000:.1f} g/cm3")
print(f"sputter yield: {sputter_yield:.1f} atoms per ion")
print(f"oxide removed during charging: {removed * 1e9:.4f} nm")
print(f"constant-voltage supply, current exponent n: {n:.0f}")
for d, ratio in zip(thicknesses, supply_ratios):
    print(f"d = {d * 1e9:.0f} nm: t/t_b = {ratio:.3f}, "
          f"t = {ratio * t_b * 1e6:.0f} us")
print("every check passed")
```

It prints:

```
INPUTS
current density: 10.0 mA/cm2
relative permittivity: 9.0
breakdown field: 500 MV/m
plasma-to-target voltage (rough): 400 V
MAIN RESULT
charge density at breakdown: 3.984 uC/cm2
charging time t_b: 398.4 us = 0.398 ms
THICKNESS TEST (time from Poisson solution)
d = 10 nm: C/A = 0.7969 uF/cm2, V_b = 5.0 V, t = 398.40 us
d = 50 nm: C/A = 0.1594 uF/cm2, V_b = 25.0 V, t = 398.40 us
d = 400 nm: C/A = 0.0199 uF/cm2, V_b = 200.0 V, t = 398.42 us
upper thickness limit V0/E_b: 800 nm
on-time fraction: 0.80
lowest pulse frequency: 2.01 kHz
NEGLECTED EFFECTS (rough parameters)
argon ion mass: 39.95 u
sheath thickness: 0.832 mm
sheath field at target: 0.641 MV/m
sheath share of breakdown displacement: 1.42e-04
resistivity: 1.0e+10 ohm m
ohmic leakage lengthens t_b by: 2.50e-04
lowest resistivity for breakdown: 5.0e+06 ohm m
tunnelling mass: 0.30 electron masses
barrier 2.8 eV: leakage at E_b = 2.73e-05 mA/cm2
  field where leakage equals J: 759 MV/m
  breakdown field reached: True
barrier 2.0 eV: leakage at E_b = 4.13e+01 mA/cm2
  field where leakage equals J: 471 MV/m
  breakdown field reached: False
secondary electrons per ion: 0.20
t_b if J were ions only: 332.0 us
local field factor at flaw: 2.0
t_b at flaw: 199.2 us
charges per area at breakdown: 0.249 per nm2
oxide density: 3.2 g/cm3
sputter yield: 1.0 atoms per ion
oxide removed during charging: 0.0026 nm
constant-voltage supply, current exponent n: 8
d = 10 nm: t/t_b = 1.052, t = 419 us
d = 50 nm: t/t_b = 1.305, t = 520 us
d = 400 nm: t/t_b = 36.286, t = 14458 us
every check passed
```
